# Inverse-fourth-power potential of an ideal delta-doped layer in Thomas-Fermi theory: a program that tests the result

```python
"""
Result under test: the zero-temperature Thomas-Fermi potential of a neutral
delta-doped layer obeys  u(z) = C / (|z| + z0)^4  at every z, where
  u  = Fermi level minus electron potential energy (eV), z in nm,
  C  = kin * (15 pi a / 2)^2,   z0 = (225 pi a^3 / (4 N))^(1/5),
  kin = hbar^2 / (2 m) in eV nm^2,  N = donors per area in nm^-2,
  a  = effective Bohr radius,  q2 = e^2 / permittivity in eV nm.
The reference solution is found by shooting from Poisson's equation.
Neglected effects are sized for a silicon delta layer in GaAs.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical GaAs parameters and a chosen sheet density.
mass, eps_r, gap = 0.067, 12.9, 1.52
valley_offset, valley_mass = 0.29, 0.56
N = 0.05
acceptors = 1e-7

kin = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18
q2 = sc.e / (sc.epsilon_0 * eps_r) * 1e9
kB = sc.k / sc.e
a = 8 * math.pi * kin / q2
K = 7.5 * math.pi * a
C = kin * K**2


def shift(sheet):
    return (225 * math.pi * a**3 / (4 * sheet))**0.2


z0 = shift(N)


def closed_u(z):
    return C / (abs(z) + z0)**4


def density(u):
    return (max(u, 0.0) / kin)**1.5 / (3 * math.pi**2)


# Count plane waves in a periodic cube and compare with the density law.
cube, radius = 100.0, 30.3
i = np.arange(-31, 32)
r2 = i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2
counted = 2 * np.count_nonzero(r2 <= radius**2) / cube**3
u_count = kin * (2 * math.pi * radius / cube)**2
assert abs(counted / density(u_count) - 1) < 0.01


# Shooting: a low start crosses zero, a high start turns upward.
def crosses(z, y):
    return y[0]


def turns(z, y):
    return y[1] - 1e-9


crosses.terminal, crosses.direction = True, -1
turns.terminal, turns.direction = True, 1


def trajectory(start, sheet, sigma=0.0, dense=False):
    def rhs(z, y):
        fixed = 0.0
        if sigma > 0:
            fixed = sheet * math.exp(-0.5 * (z / sigma)**2)
            fixed /= sigma * math.sqrt(2 * math.pi)
        return [y[1], q2 * (density(y[0]) - fixed)]
    slope = -q2 * sheet / 2 if sigma == 0 else 0.0
    return solve_ivp(rhs, (0, 3000), [start, slope], method="DOP853",
                     rtol=1e-12, atol=1e-16, events=(crosses, turns),
                     dense_output=dense)


def neutral_solution(sheet, sigma=0.0):
    low, high = 0.01, 1.0
    for _ in range(46):
        middle = (low + high) / 2
        if len(trajectory(middle, sheet, sigma).t_events[0]):
            low = middle
        else:
            high = middle
    run = trajectory(low, sheet, sigma, dense=True)
    assert run.t[-1] > 120
    return low, run.sol


def fit_tail(sol):
    z = np.linspace(30, 90, 61)
    root = sol(z)[0]**-0.25
    slope, intercept = np.polyfit(z, root, 1)
    assert np.max(np.abs((slope * z + intercept) / root - 1)) < 1e-3
    return slope**-4, intercept / slope


u0_shot, sol = neutral_solution(N)
C_shot, z0_shot = fit_tail(sol)
assert abs(u0_shot / closed_u(0) - 1) < 1e-6
assert abs(C_shot / C - 1) < 2e-3
assert abs(z0_shot / z0 - 1) < 2e-3
grid = np.linspace(0, 90, 181)
worst = np.max(np.abs(sol(grid)[0] / closed_u(grid) - 1))
assert worst < 1e-3

u0_four, sol_four = neutral_solution(4 * N)
C_four, z0_four = fit_tail(sol_four)
assert abs(C_four / C_shot - 1) < 4e-3
assert abs(z0_four / z0_shot - 4**-0.2) < 3e-3
assert abs(u0_four / u0_shot - 4**0.8) < 1e-4

low_run = trajectory(0.99 * u0_shot, N)
high_run = trajectory(1.01 * u0_shot, N)
assert len(low_run.t_events[0]) == 1
assert low_run.y_events[0][0][1] < -1e-6
assert len(high_run.t_events[1]) == 1
assert high_run.y_events[1][0][0] > 0

# Donors spread by diffusion: same tail strength, another shift.
spread = {}
for sigma in (1.0, 3.0):
    depth, run = neutral_solution(N, sigma)
    strength, new_shift = fit_tail(run)
    assert abs(strength / C - 1) < 3e-3
    spread[sigma] = (depth, strength, new_shift)

# Total electron charge and the distance that encloses half of it.
half = z0 * (2**0.2 - 1)
inside = 2 * quad(lambda z: density(closed_u(z)), 0, half)[0]
outside = 2 * quad(lambda z: density(closed_u(z)), half, np.inf)[0]
assert abs((inside + outside) / N - 1) < 1e-6
assert abs(inside / N - 0.5) < 1e-6


# Local wavelength criterion, differentiated on the shooting solution.
def inverse_k(z):
    return math.sqrt(kin / sol(z)[0])


criterion_num = (inverse_k(50.1) - inverse_k(49.9)) / 0.2
assert abs(criterion_num / (2 * (50 + z0) / K) - 1) < 5e-3


# Pressure balance for other equations of state.
def balance_depth(pressure):
    return brentq(lambda u: pressure(u) - q2 * N**2 / 8,
                  1e-3, 1.0, xtol=1e-15)


def crossing_distance(pressure, depth):
    return quad(lambda u: 1 / math.sqrt(2 * q2 * pressure(u)),
                0, depth, limit=300)[0]


def cold_pressure(u):
    return 0.4 * u * density(u)


u0_balance = balance_depth(cold_pressure)
assert abs(u0_balance / u0_shot - 1) < 1e-6


def thermal_integral(weight, u, T):
    kT = kB * T
    edges = [0.0, max(u - 40 * kT, 0.0), u, u + 40 * kT]
    return sum(quad(lambda E: weight(E) * expit((u - E) / kT), p, q)[0]
               for p, q in zip(edges[:-1], edges[1:]) if q > p)


def thermal_pressure(u, T):
    return thermal_integral(density, u, T)


def states(E):
    return 1.5 * math.sqrt(E) / kin**1.5 / (3 * math.pi**2)


n_warm = thermal_integral(states, 0.1, 300)
n_diff = (thermal_pressure(0.101, 300)
          - thermal_pressure(0.099, 300)) / 0.002
assert abs(n_diff / n_warm - 1) < 1e-3
thermal = {}
for T in (4.2, 77.0, 300.0):
    depth = balance_depth(lambda u: thermal_pressure(u, T))
    reach = crossing_distance(lambda u: thermal_pressure(u, T), depth)
    thermal[T] = (depth, reach)
assert abs(thermal[4.2][0] / u0_shot - 1) < 1e-3


# Acceptors: far away the valence band edge lies at the Fermi level.
def acceptor_pressure(u):
    return cold_pressure(u) + acceptors * (u + gap)


u0_acc = balance_depth(acceptor_pressure)
reach_acc = crossing_distance(acceptor_pressure, u0_acc)


def fermi_crossing(z, y):
    return y[0]


def field_end(z, y):
    return y[1]


fermi_crossing.direction = -1
field_end.terminal, field_end.direction = True, 1
acc_run = solve_ivp(
    lambda z, y: [y[1], q2 * (density(y[0]) + acceptors)],
    (0, 20000), [u0_acc, -q2 * N / 2], method="DOP853",
    rtol=1e-12, atol=1e-16, events=(fermi_crossing, field_end))
assert abs(acc_run.t_events[0][0] / reach_acc - 1) < 1e-3
assert abs(acc_run.y_events[1][0][0] / -gap - 1) < 1e-3

# Two-band estimate of nonparabolicity: E (1 + alpha E) = kin k^2.
alpha = (1 - mass)**2 / gap
u0_nonpar = balance_depth(
    lambda u: quad(lambda s: density(s * (1 + alpha * s)), 0, u)[0])


# Self-consistent Hartree subbands at zero temperature.
def hartree(half_box, step=0.5):
    points = round(half_box / step)
    z = np.arange(-points, points + 1) * step
    kernel = np.abs(z[:, None] - z[None, :]) * step
    v = -closed_u(z)
    dos = 1 / (2 * math.pi * kin)
    off = np.full(len(z) - 1, -kin / step**2)
    for _ in range(1200):
        E, psi = eigh_tridiagonal(2 * kin / step**2 + v, off,
                                  select="i", select_range=(0, 13))
        psi = psi / math.sqrt(step)
        for filled in range(1, 14):
            mu = (N / dos + E[:filled].sum()) / filled
            if mu <= E[filled]:
                break
        else:
            raise AssertionError("more subbands are needed")
        occupation = dos * np.maximum(mu - E, 0)
        n = psi**2 @ occupation
        v_new = q2 / 2 * (N * np.abs(z) - kernel @ n)
        change = np.max(np.abs(v_new - v))
        if change < 5e-6:
            break
        v = v + 0.03 * (v_new - v)
    assert change < 5e-6
    # Momentum flux at the sheet must balance the electric pressure.
    c = points
    derivative = (psi[c + 1] - psi[c - 1]) / (2 * step)
    flux = np.sum(occupation * (kin * derivative**2
                                + (E - v[c]) * psi[c]**2))
    assert abs(flux / (q2 * N**2 / 8) - 1) < 0.02
    ratios = [n[c + round(d / step)] / density(closed_u(d))
              for d in (0, 20, 40, 80)]
    return mu - v[c], filled, mu - E[0], ratios


boxes = {L: hartree(L) for L in (150, 200)}
assert abs(boxes[150][0] - boxes[200][0]) < 1e-3

k_centre = K / z0**2
exchange = q2 / (4 * math.pi) * k_centre / math.pi
kT = kB * 300
kin_L = kin * mass / valley_mass
n_L = 2 * (kT / (4 * math.pi * kin_L))**1.5
n_L *= math.exp((thermal[300.0][0] - valley_offset) / kT)
n_gamma = thermal_integral(states, thermal[300.0][0], 300)

print(f"mass {mass} m_e, relative permittivity {eps_r}, gap {gap} eV")
print(f"sheet density N = {N * 1e14:.2e} cm^-2 = {N:.3f} nm^-2")
print(f"hbar^2/2m = {kin:.5f} eV nm^2")
print(f"e^2/permittivity = {q2:.5f} eV nm")
print(f"effective Bohr radius a = {a:.3f} nm")
print(f"K = 15 pi a/2 = {K:.2f} nm")
print(f"tail strength C = {C:.5g} eV nm^4")
print(f"tail strength from shooting = {C_shot:.5g} eV nm^4")
print(f"shift z0 = {z0:.3f} nm, from shooting {z0_shot:.3f} nm")
print(f"depth u(0) = {closed_u(0)*1e3:.2f} meV, "
      f"from shooting {u0_shot*1e3:.2f} meV")
print(f"largest relative deviation, 0 to 90 nm: {worst:.1e}")
for d in (10, 20, 50):
    print(f"u({d} nm) = {closed_u(d)*1e3:.3f} meV, "
          f"from shooting {sol(d)[0]*1e3:.3f} meV")
log_slope = 90 * sol(90)[1] / sol(90)[0]
print(f"d ln u/d ln z at 90 nm, from shooting = {log_slope:.3f}")
print(f"electron density at sheet = {density(closed_u(0))*1e21:.3e} cm^-3")
print(f"field beside sheet = {q2*N/2*10:.3f} MV/cm")
print(f"half-charge distance = {half:.3f} nm")
print(f"4N: depth {u0_four*1e3:.2f} meV, shift {z0_four:.3f} nm")
print(f"4N: tail strength {C_four:.5g} eV nm^4")
print(f"start 1% low: u reaches zero at {low_run.t_events[0][0]:.2f} nm")
print(f"start 1% high: u turns up at {high_run.t_events[1][0]:.2f} nm")
for sigma, (depth, strength, new_shift) in spread.items():
    print(f"donor sigma {sigma:.0f} nm: depth {depth*1e3:.2f} meV, "
          f"shift {new_shift:.3f} nm")
    print(f"  tail strength {strength:.5g} eV nm^4")
print(f"wavelength criterion at sheet = {2*z0/K:.3f}")
print(f"wavelength criterion reaches 1 at z = {K/2-z0:.1f} nm")
for T, (depth, reach) in thermal.items():
    print(f"T = {T} K: depth {depth*1e3:.2f} meV, "
          f"Fermi crossing {reach:.1f} nm")
print(f"acceptors {acceptors*1e21:.1e} cm^-3: depth {u0_acc*1e3:.2f} meV")
print(f"  Fermi crossing with acceptors = {reach_acc:.1f} nm")
print(f"nonparabolicity alpha = {alpha:.3f} eV^-1")
print(f"nonparabolic depth = {u0_nonpar*1e3:.2f} meV")
print(f"local exchange potential at sheet = {-exchange*1e3:.2f} meV")
print(f"L valley: offset {valley_offset*1e3:.0f} meV, "
      f"density mass {valley_mass} m_e")
print(f"L/Gamma density ratio at sheet, 300 K = {n_L/n_gamma:.4f}")
print(f"mean donor spacing N^(-1/2) = {N**-0.5:.2f} nm")
for L, (depth, filled, ground, ratios) in boxes.items():
    print(f"Hartree, half-box {L} nm: depth {depth*1e3:.1f} meV, "
          f"{filled} subbands")
    print(f"  lowest subband below Fermi level = {ground*1e3:.1f} meV")
    print("  density/Thomas-Fermi at 0, 20, 40, 80 nm: "
          + ", ".join(f"{r:.3f}" for r in ratios))
print("no test failed")
```

Running it gives:

```
mass 0.067 m_e, relative permittivity 12.9, gap 1.52 eV
sheet density N = 5.00e+12 cm^-2 = 0.050 nm^-2
hbar^2/2m = 0.56865 eV nm^2
e^2/permittivity = 1.40272 eV nm
effective Bohr radius a = 10.189 nm
K = 15 pi a/2 = 240.06 nm
tail strength C = 32772 eV nm^4
tail strength from shooting = 32772 eV nm^4
shift z0 = 20.631 nm, from shooting 20.631 nm
depth u(0) = 180.88 meV, from shooting 180.88 meV
largest relative deviation, 0 to 90 nm: 2.5e-07
u(10 nm) = 37.225 meV, from shooting 37.225 meV
u(20 nm) = 12.024 meV, from shooting 12.024 meV
u(50 nm) = 1.317 meV, from shooting 1.317 meV
d ln u/d ln z at 90 nm, from shooting = -3.254
electron density at sheet = 6.059e+18 cm^-3
field beside sheet = 0.351 MV/cm
half-charge distance = 3.068 nm
4N: depth 548.31 meV, shift 15.636 nm
4N: tail strength 32772 eV nm^4
start 1% low: u reaches zero at 14.89 nm
start 1% high: u turns up at 13.15 nm
donor sigma 1 nm: depth 157.15 meV, shift 20.495 nm
  tail strength 32772 eV nm^4
donor sigma 3 nm: depth 125.88 meV, shift 19.517 nm
  tail strength 32772 eV nm^4
wavelength criterion at sheet = 0.172
wavelength criterion reaches 1 at z = 99.4 nm
T = 4.2 K: depth 180.87 meV, Fermi crossing 76.4 nm
T = 77.0 K: depth 180.28 meV, Fermi crossing 26.3 nm
T = 300.0 K: depth 171.71 meV, Fermi crossing 12.6 nm
acceptors 1.0e+14 cm^-3: depth 180.85 meV
  Fermi crossing with acceptors = 33.8 nm
nonparabolicity alpha = 0.573 eV^-1
nonparabolic depth = 173.57 meV
local exchange potential at sheet = -20.04 meV
L valley: offset 290 meV, density mass 0.56 m_e
L/Gamma density ratio at sheet, 300 K = 0.0188
mean donor spacing N^(-1/2) = 4.47 nm
Hartree, half-box 150 nm: depth 181.8 meV, 6 subbands
  lowest subband below Fermi level = 109.1 meV
  density/Thomas-Fermi at 0, 20, 40, 80 nm: 0.825, 0.980, 1.001, 0.912
Hartree, half-box 200 nm: depth 181.8 meV, 6 subbands
  lowest subband below Fermi level = 109.1 meV
  density/Thomas-Fermi at 0, 20, 40, 80 nm: 0.825, 0.980, 1.000, 0.877
no test failed
```
